How O2 overbinding shifts the oxygen-rich vacancy formation energy of hafnia

**Question**

I am learning to calculate defects in hafnia, HfO2, for ferroelectric memory capacitors. The exercise says that my functional overbinds the O2 molecule by 1 eV. I have to find the resulting error in the formation energy of a neutral oxygen vacancy under oxygen-rich conditions, "holding all solid-state energies fixed".

I know that the formation energy compares a cell with a missing oxygen atom to a perfect cell and adds the energy of the atom in its reservoir. But I can argue myself into +1 eV, +0.5 eV or −0.5 eV. I am also unsure what "fixed" means, since total energies have an arbitrary zero and the functional may get the free oxygen atom wrong too.

Does the same error appear at the oxygen-poor end? And does it matter for an anneal at, say, 900 K in 760 Torr of oxygen, where the gas is hardly at zero temperature?

**Answer**

The sign and the factor both follow once "overbinds" is written as an equation. Let E(O) be the energy of a free oxygen atom and E(O2) that of the molecule. The binding energy is the energy needed to pull the molecule apart:

D = 2E(O) − E(O2).

It is positive for a bound molecule. Solving for the molecular energy gives

E(O2) = 2E(O) − D.

Overbinding by Δ means that the functional gives D + Δ instead of D. Relative to two free atoms, its molecule lies too low by Δ. Here Δ = 1 eV for the whole molecule, not for each atom. Throughout, "error" means the functional's value minus the correct one.

**From the molecule to the vacancy**

To make a neutral vacancy, take one oxygen atom out of the crystal and put it into a reservoir. The atom's energy there is the oxygen chemical potential μO. The formation energy is therefore

Ef = E(vacancy cell) − E(perfect cell) + μO.

The last term has a plus sign because the removed atom still exists and its energy belongs to the final state.

In the oxygen-rich limit the reservoir is O2 itself. The usual convention ignores the thermal motion of the gas at this point; I put it back below. One molecule holds two atoms, so

μO = E(O2)/2 = E(O) − D/2.

Now define the energy needed to take an oxygen atom from the crystal to a free atom:

W = E(vacancy cell) + E(O) − E(perfect cell).

Insert μO into Ef and group the terms:

Ef = [E(vacancy cell) − E(perfect cell) + E(O)] − D/2 = W − D/2.

This is a two-step route. You pay W to free the atom, then get back half a molecular bond when it pairs with another atom.

If the functional changes W by δW and D by Δ, then

δEf = (W + δW) − (D + Δ)/2 − (W − D/2) = δW − Δ/2.

Holding the solid-state energies fixed means δW = 0. Hence

δEf = −Δ/2 = −0.5 eV, or about −0.037 Ry.

The formation energy is too low by 0.5 eV per vacancy. The molecule is too attractive a destination for oxygen, so leaving the crystal looks too cheap. Your +1 eV assigns a whole molecule to one vacancy and also has the wrong sign; your +0.5 eV has only the wrong sign.

**What must be held fixed**

A total energy alone has no physical zero. A different pseudopotential can move every oxygen-containing total by hundreds of eV but change reaction energies far less, because the part of the shift that is constant per atom cancels in them. The useful reading of "fixed" is that solid energies relative to free atoms are correct. W is such a quantity: the same number of atoms stands on both sides of the removal, so a constant added per oxygen atom cancels.

There is a more literal reading, in which the totals of the two cells are frozen as numbers while the free atom has its own error a. The functional's molecule is then

E(O2) = 2[E(O) + a] − (D + Δ).

Half of its change is a − Δ/2, and since the cell totals do not move, this is the error of Ef. With a = 0.30 eV the result would be

0.30 − 0.50 = −0.20 eV.

This agrees with the general formula, because freezing the cells while moving the atom gives δW = a. The exercise supplies no atomic error, so the first reading is the one that gives it a definite answer.

The formula also shows when −0.5 eV fails as an estimate of a functional's total error. A real functional usually has some error in W as well. If W were too high by 0.5 eV, Ef would come out right by cancellation. The O2 error alone does not tell you the total error.

**Numbers for a hafnia-like case**

Take the round values W = 9.1 eV and D = 5.2 eV, so that the functional has D + Δ = 6.2 eV. Then

correct: Ef = 9.1 − 5.2/2 = 9.1 − 2.6 = 6.5 eV,

functional: Ef = 9.1 − 6.2/2 = 9.1 − 3.1 = 6.0 eV.

The difference is −0.5 eV. W helps to set the size of Ef but drops out of the error. The same shift would apply to another oxide, provided one oxygen atom is removed, the reference is O2, and W is correct.

**The oxygen-poor end**

Here the error disappears. Hafnia in equilibrium with its elements obeys

μHf + 2μO = E(HfO2),

with E(HfO2) taken per formula unit. If μHf rose above the energy E(Hf) of hafnium metal, metal would precipitate. With pure metal as the competing phase, the oxygen-poor limit is therefore μHf = E(Hf). Real hafnium also dissolves oxygen, which is neglected here. The limit gives

μO(poor) = [E(HfO2) − E(Hf)]/2.

This contains two solids and no molecule. With the solids correct relative to free atoms, μO(poor) is correct relative to E(O), and so is the oxygen-poor Ef.

For numbers, take a heat of formation of −12 eV per HfO2, defined by

H = E(HfO2) − E(Hf) − E(O2).

The distance between the two limits of μO is

E(O2)/2 − [E(HfO2) − E(Hf)]/2 = −H/2 = 6.0 eV.

The correct oxygen-poor formation energy is thus 6.5 − 6.0 = 0.5 eV.

For the functional, E(O2) enters H with a minus sign. Lowering it by Δ raises H by Δ, to −11 eV. The oxide looks less stable against its elements because one of the elements is too stable. The window shrinks to 5.5 eV, and the oxygen-poor value is 6.0 − 5.5 = 0.5 eV, as before.

Between the limits, the error depends on how you specify the reservoir. If you fix the distance of μO below E(O2)/2, you carry the −0.5 eV along. If you fix its distance above the metal limit, you do not.

This gives a practical warning about mixing data. Suppose you take the functional's oxygen-rich value, 6.0 eV, and subtract a window of 6.0 eV from the correct heat of formation. You get 0.0 eV at the oxygen-poor end, where the right answer is 0.5 eV. The molecular error has been carried to an end that was free of it.

**How to repair it**

At the oxygen-rich end, add Δ to the functional's E(O2), or equivalently Δ/2 to its μO. In the example, 6.0 + 0.5 = 6.5 eV. The oxygen-poor μO, computed from the two solids, needs no such addition. Alternatively, avoid the calculated molecule and set

μO = E(O) − D/2

with the functional's own atom and a reliable D. Here D excludes zero-point motion, so if you start from a measured dissociation energy, first add the zero-point energy of the molecule to it. Use one repair, not both. Either one removes the molecular error and leaves any error in W in place.

**What it does to the vacancy count**

Let the crystal have N oxygen sites and release M molecules. It then has n = 2M vacancies. Let g be the thermal part of μO per atom, so that each molecule carries 2g. For independent vacancies the free energy is

G = M(2W − D + 2g) − kT ln[N!/(n!(N − n)!)].

The logarithm counts the ways to place the vacancies. For large numbers, Stirling's formula gives its derivative with respect to n as ln[(N − n)/n]. Since n = 2M, the derivative with respect to M is twice that. Setting dG/dM = 0 gives

2W − D + 2g = 2kT ln[(N − n)/n].

Divide by two:

W − D/2 + g = kT ln[(N − n)/n].

The left side is Ef + g. The half has appeared from atom counting, although G contains only the energy of whole molecules. Writing c = n/N and x = exp[−(Ef + g)/kT], we have

(1 − c)/c = 1/x, so c = x/(1 + x).

When vacancies occupy few of the sites, but the crystal still holds many of them, c ≈ x. Lowering Ef by Δ/2 at fixed temperature and pressure then multiplies the concentration by

exp(Δ/2kT).

At 900 K, kT = 0.07756 eV, so the factor is exp(0.5/0.07756) ≈ 631.

I also tested this with an explicit sum over M, without Stirling's formula. It used 4,000,000 sites and a removal energy of 4.5 eV, chosen to make vacancies countable and not meant for hafnia. The vacancy fractions were 6.414 × 10⁻⁶ with the correct D and 4.029 × 10⁻³ with the functional's D. Converting each fraction to an energy through kT ln[(1 − c)/c] gave a difference of −0.500 eV.

The ratio of the fractions was 628.2, slightly below the dilute factor of 630.8. The formula for c explains this: since x = c/(1 − c), the ratio of fractions is the dilute factor times (1 − c′)/(1 − c), where c′ is the functional's fraction. With c′ near 0.004, this lowers the ratio by about 0.4 percent.

**The same error as a pressure**

For an ideal gas, μO contains (kT/2) ln p: the molecule has kT ln p, and each atom gets half. To find the pressure p′ at which a correct functional would give the faulty μO, set

(kT/2) ln(p′/p) = −Δ/2.

Multiplying by 2/kT and exponentiating gives

p′ = p exp(−Δ/kT).

At 900 K the factor is 2.513 × 10⁻⁶. A calculation meant for 760 Torr therefore describes the vacancy energetics at

760 × 2.513 × 10⁻⁶ ≈ 1.9 × 10⁻³ Torr.

The whole Δ appears here, not half of it, because pressure acts on whole molecules.

**Is the hot gas a larger effect?**

Yes, for Ef itself. For N molecules of an ideal gas, the free energy is −kT ln(zᴺ/N!), where z is the partition function of one molecule. Differentiating with respect to N gives −kT ln(z/N) per molecule, and half of that per atom:

g = −(kT/2) ln[(kT/(pλ³)) × 3 × Zrot × Zvib].

Here kT/p is the volume per molecule, λ = h/√(2πmkT) is the thermal wavelength for molecular mass m, and 3 counts the spin states of the triplet ground state. The internal factors are

Zrot = Σ (2J + 1) exp[−BJ(J + 1)/kT], over odd J,

Zvib = 1/[1 − exp(−ħω/kT)].

The rotational constant is B = ħ²/(2I), with I = mr²/4 for two equal atoms at separation r. Here J counts the rotation without the electron spin, which the factor 3 already covers. Only odd values of this J are allowed for oxygen-16 in its electronic ground state. Vibrational energy is counted from the lowest level, so zero-point energy is separate.

With r = 0.12 nm and ħω = 0.20 eV, the shift at 900 K and 760 Torr is g = −0.973 eV. As a check on the gas model, its entropy at 298.15 K and 760 Torr is 204.9 J/(mol K), close to the measured value of about 205 J/(mol K).

Two smaller terms raise Ef in this estimate. The zero-point energy of O2 is ħω/2 = 0.10 eV per molecule, or 0.05 eV per atom. The removed atom also takes its lattice vibrations with it. Treating these as three oscillators with a quantum of 0.05 eV, their free energy is

Fvib = 3kT ln[2 sinh(0.05 eV/(2kT))] = −0.098 eV.

This belonged to the perfect crystal, so losing it adds +0.098 eV. The value is rough: a quantum of 0.04 eV would give +0.15 eV, and one of 0.06 eV would give +0.05 eV. Changes in the vibrations of neighbouring atoms are left out. Neighbours that lose a bond tend to vibrate more softly, which lowers Ef. This can be as large as the term kept and can cancel it, so even the sign of the total lattice contribution is not settled here. Altogether,

correct: 6.500 − 0.973 + 0.050 + 0.098 = 5.675 eV,

functional: 6.000 − 0.973 + 0.050 + 0.098 = 5.175 eV.

The thermal correction is larger than the O2 error, but it does not remove it. The same terms enter both lines and cancel in the difference, provided both calculations use the same temperature, pressure and vibrational data.

**What this says about a real capacitor**

The inputs are rough values in the regime of hafnia, not a calculation of one particular phase. An overbinding of roughly 1 eV is the size found with the PBE functional, whose errors in the solids are not zero. Ferroelectric hafnia films are typically around 10 nm thick and often sit between TiN electrodes. Anneal temperatures depend on the dopant and the process; 900 K is simply the value in your question, and 760 Torr of pure oxygen is an oxygen-rich choice.

With 6 × 10²² oxygen sites per cm³, the model gives an equilibrium density of neutral vacancies of

6 × 10²² × exp(−5.675/0.07756) ≈ 10⁻⁹ cm⁻³.

The functional raises this to about 6 × 10⁻⁷ cm⁻³. Both are formal values, because the formula assumes many vacancies in the crystal and a film would hold practically none. The factor of 631 therefore measures sensitivity and does not predict a visible change in a film.

A real device may also not be in equilibrium with oxygen gas, as the model assumes. An electrode can take oxygen from the film, and a short anneal need not bring the film to equilibrium. Without thermal terms, moving the reservoir from the oxygen-rich to the metal limit lowers the correct Ef by 6 eV in this example, twelve times the O2 error. The gas at 900 K and 760 Torr already lies about 0.9 eV below the oxygen-rich limit. An actual electrode need not pull μO all the way down to the metal limit.

Charge matters too. Let ε be the Fermi level at which the neutral and 2+ vacancies cost the same. The 2+ vacancy gives two electrons to the Fermi level EF, so

Ef(2+) = Ef(neutral) + 2(EF − ε).

For a gap of 5.7 eV, midgap is 2.85 eV below the conduction band. With ε at 2.0 eV below it, EF − ε = −0.85 eV, and the 2+ vacancy is cheaper by 1.70 eV. In this estimate the neutral vacancy is therefore not the favoured charge state at midgap. The 2+ vacancy releases the same single oxygen atom, so at a fixed Fermi level, and with its solid-state energies also held fixed, it has the same −0.5 eV error. If the Fermi level is allowed to respond to the charged vacancies, their concentration need not change by the factor of 631.

The values used here are listed in the numerical output below.

Values computed for the example and the checks

```
INPUTS (round, rough values)
O2 overbinding: 1.0 eV
O2 binding, correct / functional: 5.2 / 6.2 eV
Removal energy W to a free O atom: 9.1 eV
Hf metal cohesive energy: 6.4 eV per atom
Temperature: 900 K; kT: 0.07756 eV
O2 pressure: 760 Torr
O2 bond length: 0.12 nm
O2 / lattice vibrational quantum: 0.20 / 0.05 eV
Oxygen site density: 6.0e+22 cm^-3
Band gap / vacancy level depth: 5.7 / 2.0 eV
MAIN RESULT
Oxygen-rich Ef, correct: 6.500 eV
Oxygen-rich Ef, functional: 6.000 eV
Error of oxygen-rich Ef: -0.500 eV
Same error converted: -0.03675 Ry
OTHER END OF THE WINDOW
Oxygen-poor Ef, correct / functional: 0.500 / 0.500 eV
Heat of formation, correct / functional: -12.000 / -11.000 eV per HfO2
Width of mu_O window, correct / functional: 6.000 / 5.500 eV
LITERALLY FROZEN SOLID TOTALS
Free-atom error a: 0.30 eV; error of Ef: -0.200 eV
CONSEQUENCES AT THE ANNEAL
Dilute concentration factor: 630.8
Pressure factor: 2.513e-06
Equivalent O2 pressure: 1.910e-03 Torr
STATISTICAL TEST BOX (not hafnia)
Sites: 4000000; removal energy: 4.5 eV
Vacancy fraction, correct / functional: 6.414e-06 / 4.029e-03
Error from the sum: -0.500000 eV; ratio: 628.2
NEGLECTED EFFECTS ON Ef
O2 entropy at 298.15 K, 760 Torr: 204.9 J/(mol K)
Gas thermal shift at the anneal: -0.973 eV
O2 zero-point shift: 0.050 eV
Lattice vibration shift: 0.098 eV
Ef with these three shifts, correct / functional: 5.675 / 5.175 eV
Neutral vacancies, correct / functional: 9.9e-10 / 6.3e-07 cm^-3
2+ minus neutral Ef at midgap: -1.70 eV
```
